# Spin–orbit rounding of crossed p-σ Fermi sheets and its nesting cost

## What symmetry fixes

Take a simple cubic lattice of spacing $a$ with one p shell per atom. If only σ hopping between nearest neighbours is kept, a $p_x$ orbital couples only to $p_x$ orbitals along $x$, and likewise for $y$ and $z$. The crystal is then three sets of independent chains with energies

$$\varepsilon_i=2t\cos(k_ia),\qquad i=x,y,z,\quad t>0,$$

measured from the atomic p level. At half filling, three p electrons per atom, the chemical potential is $\mu=0$ and the Fermi surface consists of the planes $k_i=\pm\pi/2a$. Planes of different orbitals cross along straight lines. The wave vector $\mathbf Q=(\pi/a)(1,1,1)$ reverses all three $\varepsilon_i$ and so maps every sheet onto a sheet: nesting is perfect.

Now add the on-site coupling $\eta\,\mathbf L\cdot\boldsymbol\sigma$ with $\eta>0$. On a free atom it gives a fourfold level $+\eta$ ($j=3/2$) and a twofold level $-2\eta$ ($j=1/2$), a splitting of $3\eta$.

Symmetry almost determines the new bands. A half-turn about $z$, acting on orbital and spin at one site, leaves both the chain energies and $\mathbf L\cdot\boldsymbol\sigma$ unchanged. It multiplies $p_x\!\uparrow$, $p_y\!\uparrow$ and $p_z\!\downarrow$ by the same phase, and their spin-reversed partners by the opposite one. The six states therefore separate into two blocks of three. Time reversal exchanges the blocks, and since $\varepsilon_i$ is even in $k_i$, both have the same levels at each $\mathbf k$.

In one block each $\varepsilon_i$ stands in a single diagonal entry, so the characteristic polynomial is linear in each $x_i=E-\varepsilon_i$. All terms must have the dimension of energy cubed, and a threefold rotation permutes the axes cyclically. There is no term $\eta(x_xx_y+x_yx_z+x_zx_x)$, because $\mathbf L$ has no diagonal elements between Cartesian orbitals. What remains is

$$x_xx_yx_z+b\,\eta^2(x_x+x_y+x_z)+c\,\eta^3=0 .$$

For a free atom all $x_i=E$, and the polynomial must equal $(E-\eta)^2(E+2\eta)=E^3-3\eta^2E+2\eta^3$. Hence $b=-1$ and $c=2$.

The term with $b$ changes sign when all energies are reversed, as the first term does. The term with $c$ does not. Rounding can therefore arise at order $\eta^2$ without harm to nesting by $\mathbf Q$; the harm must come from $\eta^3$. Two derivations establish this and give the sizes. "Nesting" here means matching of energies and surfaces; the matrix elements of a particular distortion are not considered.

## First derivation: the closed secular equation

With $(L_i)_{jk}=-i\epsilon_{ijk}$, the couplings in the block $\{p_x\!\uparrow,p_y\!\uparrow,p_z\!\downarrow\}$ are

- $x$–$y$: $\eta(L_z)_{xy}(\sigma_z)_{\uparrow\uparrow}=-i\eta$;
- $y$–$z$: $\eta(L_x)_{yz}(\sigma_x)_{\uparrow\downarrow}=-i\eta$;
- $x$–$z$: $\eta(L_y)_{xz}(\sigma_y)_{\uparrow\downarrow}=\eta\,(i)(-i)=\eta$.

Thus

$$H=\begin{pmatrix}\varepsilon_x&-i\eta&\eta\\ i\eta&\varepsilon_y&-i\eta\\ \eta&i\eta&\varepsilon_z\end{pmatrix}.$$

Multiply the three basis states by the phases $1,-i,-1$. The couplings become $(-i\eta)(-i)=-\eta$ for $xy$, $\eta(-1)=-\eta$ for $xz$, and $(i)(-i\eta)(-1)=-\eta$ for $yz$. All are equal, so with $J$ the matrix whose entries are all 1,

$$H=\mathrm{diag}(\varepsilon_i+\eta)-\eta J .$$

For an eigenvector $c_i$ with sum $S=\sum_jc_j$ this reads

$$h_ic_i=\eta S,\qquad h_i=\varepsilon_i+\eta-E. \tag{1}$$

If no $h_i$ vanishes, divide by $h_i$ and sum over $i$, which gives $1=\eta\sum_i1/h_i$. Clearing denominators,

$$h_xh_yh_z=\eta(h_xh_y+h_yh_z+h_zh_x). \tag{2}$$

This polynomial form also holds when an $h_i$ vanishes, by continuity. Insert $h_i=d_i+\eta$ with $d_i=\varepsilon_i-E$, and write $e_1,e_2,e_3$ for the sum, the sum of pair products and the product of the $d_i$. The left side is $e_3+\eta e_2+\eta^2e_1+\eta^3$ and the right side is $\eta e_2+2\eta^2e_1+3\eta^3$, so

$$e_3-\eta^2e_1-2\eta^3=0. \tag{3}$$

Since $d_i=-x_i$, this is the symmetry result again.

**Which degeneracies survive.** If a block level is degenerate, its eigenspace contains a vector with $S=0$. By (1), $h_ic_i=0$ for that vector, and at least two $c_i$ are nonzero, so two $\varepsilon_i$ are equal, say $\varepsilon_x=\varepsilon_y$, with $h_x=h_y=0$. If $\varepsilon_z$ differs, (1) forces $S=0$ and $c_z=0$ for every vector of the space, which leaves only $(1,-1,0)$. A degeneracy within a block therefore requires all three $\varepsilon_i$ to be equal. There the level $\varepsilon+\eta$ is fourfold, counting both blocks. Everywhere else only the twofold degeneracy of time reversal and inversion remains.

**The splitting.** Let $\varepsilon_x=\varepsilon_y=e$, $\varepsilon_z=e+D$ and $w=E-e$. Then $d_x=d_y=-w$, $d_z=D-w$, and (3) gives, after a change of sign,

$$w^3-Dw^2-3\eta^2w+\eta^2D+2\eta^3=(w-\eta)\left[w^2+(\eta-D)w-\eta D-2\eta^2\right]=0 .$$

One root is $w=\eta$. The discriminant of the bracket is $(D-\eta)^2+4\eta D+8\eta^2=(D+\eta)^2+8\eta^2$, so

$$w=\tfrac12\left[D-\eta\pm\sqrt{(D+\eta)^2+8\eta^2}\right].$$

For $|D|\gg\eta$ the root near the crossing is $-\eta-2\eta^2/D$, and the splitting is

$$\Delta E\simeq2\eta+\frac{2\eta^2}{D}. \tag{4}$$

**The rounded edge.** Set $E=\mu=0$, so that $d_i=\varepsilon_i$. Near a crossing of the $x$ and $y$ sheets, $\varepsilon_x$ and $\varepsilon_y$ are of order $\eta$ while $\varepsilon_z$ is of order $t$. Equation (3) becomes

$$\varepsilon_z(\varepsilon_x\varepsilon_y-\eta^2)=\eta^2(\varepsilon_x+\varepsilon_y)+2\eta^3 .$$

The right side is smaller than the separate terms on the left by a factor of order $\eta/\varepsilon_z$. To leading order $\varepsilon_x\varepsilon_y=\eta^2$. With $k_i=\pi/2a+\kappa_i$ and $\varepsilon_i\simeq-2ta\kappa_i$,

$$\kappa_x\kappa_y=\left(\frac{\eta}{2ta}\right)^2. \tag{5}$$

Two crossing planes have become the two separate sheets of a hyperbolic cylinder. In rotated coordinates $u=(\kappa_x+\kappa_y)/\sqrt2$ and $s=(\kappa_x-\kappa_y)/\sqrt2$, (5) is $u^2-s^2=u_0^2$ with $u_0=\eta/(\sqrt2\,ta)$. The branches are $2u_0=\sqrt2\,\eta/(ta)$ apart. Since $u\simeq u_0+s^2/2u_0$ near the vertex, the radius of curvature is $u_0$.

**Where rounding stops.** At $\mu=0$ the fourfold level lies on the Fermi surface where all $h_i=0$, that is $\cos(k_ia)=-\eta/2t$ for each $i$. These are eight points, one in each octant. For small $h_i$ the cubic side of (2) is negligible and $h_xh_y+h_yh_z+h_zh_x=0$. Since each $h_i$ is linear in the displacement of $k_i$, this is a double cone. The sharp lines are gone, but eight sharp points remain. They belong to band matrices that are diagonal in the three orbitals. A coupling between different p orbitals, direct or through the s level, separates one level from the other two on the lines $|k_x|=|k_y|=|k_z|$ and lifts the fourfold level there.

**Nesting by $\mathbf Q$.** Take a point on the Fermi surface, so that $e_3=\eta^2e_1+2\eta^3$ with the $e_n$ formed from its $\varepsilon_i$. At $\mathbf k+\mathbf Q$ all $\varepsilon_i$ are reversed, and a level $E$ there has $d_i=-(\varepsilon_i+E)$. Equation (3) reads

$$-(e_3+Ee_2+E^2e_1+E^3)+\eta^2(e_1+3E)-2\eta^3=0 .$$

Inserting $e_3$ cancels the terms $\eta^2e_1$:

$$E^3+e_1E^2+(e_2-3\eta^2)E+4\eta^3=0. \tag{6}$$

Perfect nesting would require the root $E=0$, which the last term excludes for every $\eta>0$. The mismatch depends on position:

- On a face, $\varepsilon_x$ is of order $\eta^2/t$ and $e_2\simeq\varepsilon_y\varepsilon_z$. The linear and constant terms give $E\simeq-4\eta^3/(\varepsilon_y\varepsilon_z)$.
- At the edge vertex $\varepsilon_x=\varepsilon_y=-\eta$, which lies on the surface because of the root $w=\eta$, $e_2\simeq-2\eta\varepsilon_z$ and $E\simeq2\eta^2/\varepsilon_z$.
- At a conical point all $\varepsilon_i=-\eta$, so $e_1=-3\eta$ and $e_2=3\eta^2$. Then (6) is $(E+\eta)(E-2\eta)^2=0$, and the nearest level is at $-\eta$.

A shift of $\mu$ cannot repair this. On the lines $|k_x|=|k_y|=|k_z|$ the surface has a conical point at $\varepsilon=\mu-\eta$ and an ordinary point at $\varepsilon=\mu+2\eta$, provided both energies lie inside the band. A perfect match must send conical points to conical points and ordinary points to ordinary points, because a cone cannot coincide with a smooth surface. Since $\mathbf Q$ reverses $\varepsilon$, this needs $\mu-\eta=0$ for the first and $\mu+2\eta=0$ for the second, which is impossible together.

## Second derivation: eliminating distant orbitals

The edge and face results also follow without equation (3), from the orbitals that lie near the Fermi level at each place.

**Edge.** Near an $x$–$y$ crossing, keep $p_x\!\uparrow$ and $p_y\!\uparrow$ alone. The matrix with diagonal $\varepsilon_x,\varepsilon_y$ and coupling $-i\eta$ has levels

$$E=\frac{\varepsilon_x+\varepsilon_y}{2}\pm\sqrt{\left(\frac{\varepsilon_x-\varepsilon_y}{2}\right)^2+\eta^2},$$

split by $2\eta$ at the crossing. Setting its determinant to zero gives $\varepsilon_x\varepsilon_y=\eta^2$, hence (5). This condition is unchanged when both energies are reversed: $\mathbf Q$ maps each hyperbola branch onto a branch at another edge. Two-orbital rounding respects this nesting.

The third orbital corrects the picture. Its amplitude obeys $(E-\varepsilon_z)c_z=\eta c_x+i\eta c_y$. Substituting $c_z$ in the other two equations, with $E-\varepsilon_z\simeq-\varepsilon_z$, shifts both diagonal entries by $-\eta^2/\varepsilon_z$ and changes the coupling to

$$-i\eta+\frac{\eta(i\eta)}{-\varepsilon_z}=-i\eta\left(1+\frac{\eta}{\varepsilon_z}\right).$$

At $\varepsilon_x=\varepsilon_y=0$ the levels are $-\eta^2/\varepsilon_z\pm\eta(1+\eta/\varepsilon_z)$, that is $\eta$ and $-\eta-2\eta^2/\varepsilon_z$, in agreement with (4).

For the mismatch, start at the vertex $\varepsilon_x=\varepsilon_y=-\eta$. Its image has diagonal entries $\eta+\eta^2/\varepsilon_z$ and a coupling of size $\eta(1-\eta/\varepsilon_z)$, because $\varepsilon_z$ is reversed too. The lower level is their difference, $2\eta^2/\varepsilon_z$, as before.

**Face.** On the $x$ sheet away from edges, both other orbitals are distant. An electron can visit one of them and return, or make a closed loop through both. The loop product is $H_{xy}H_{yz}H_{zx}=(-i\eta)(-i\eta)\eta=-\eta^3$, and the reversed loop gives the same. To third order, near $E=0$,

$$E(\mathbf k)=\varepsilon_x-\eta^2\left(\frac1{\varepsilon_y}+\frac1{\varepsilon_z}\right)-\frac{2\eta^3}{\varepsilon_y\varepsilon_z}. \tag{7}$$

Under $\mathbf Q$ the first two terms change sign and the loop term does not. Adding the energies at $\mathbf k$ and $\mathbf k+\mathbf Q$, with $E(\mathbf k)=0$, gives

$$E(\mathbf k+\mathbf Q)=-\frac{4\eta^3}{\varepsilon_y\varepsilon_z}.$$

This is the face result from (6), with its mechanism visible: the loop through three orbitals breaks the mirror between $\mathbf k$ and $\mathbf k+\mathbf Q$.

**A second wave vector.** Without coupling, the $x$ sheets alone nest under any vector $(\pi/a,q_y,q_z)$. Take $(\pi/a,0,0)$, which reverses only $\varepsilon_x$. Equation (7) with $E(\mathbf k)=0$ gives $\varepsilon_x$, and inserting $-\varepsilon_x$ gives

$$E=-2\eta^2\left(\frac1{\varepsilon_y}+\frac1{\varepsilon_z}\right)-\frac{4\eta^3}{\varepsilon_y\varepsilon_z}. \tag{8}$$

The damage now begins at order $\eta^2$. At an edge vertex the image has diagonal energies $\eta$ and $-\eta$ with coupling $\eta$, hence levels $\pm\sqrt2\,\eta$. At most points rounding thus costs this single-sheet nesting far more than it costs the nesting by $\mathbf Q$. There are exceptions. At $E=0$ equation (3) reads $\varepsilon_x(\varepsilon_y\varepsilon_z-\eta^2)=\eta^2(\varepsilon_y+\varepsilon_z+2\eta)$. It holds for both signs of $\varepsilon_x$ when $\varepsilon_y+\varepsilon_z=-2\eta$ and either $\varepsilon_x=0$ or $\varepsilon_y=\varepsilon_z=-\eta$. On these curves, which include the conical points, $(\pi/a,0,0)$ nests exactly, and near them it does better than $\mathbf Q$.

## What each derivation assumes

The first derivation needs a band matrix that is diagonal in the three orbitals. It then holds for any ratio $\eta/t$ up to equation (3), and it covers the points where all three sheets meet. Nearest-neighbour π hopping is allowed: it only replaces $\varepsilon_x$ by $2t\cos k_xa+2t_\pi(\cos k_ya+\cos k_za)$, and cyclically. The sheets bend, but $\mathbf Q$ still reverses every $\varepsilon_i$.

The second derivation needs $\eta\ll|\varepsilon_z|$ at an edge and $\eta\ll|\varepsilon_y|,|\varepsilon_z|$ on a face. It fails near the conical points, where no orbital is distant. In return it accepts other weak couplings. If some neglected process adds a real coupling $c$ between $p_x$ and $p_y$, the total is $c-i\eta$ and the edge splitting becomes $2\sqrt{c^2+\eta^2}$: spin–orbit coupling adds in quadrature, not linearly.

Both take $\mathbf Q$ at half filling. At another filling the flat sheets lie elsewhere, $\mathbf Q$ no longer joins them, and the mismatch formulas do not apply.

## Numbers in the regime of antimony

Antimony has three p electrons per atom and is the parent of Sb-rich Sb–Te phase-change alloys. Rough parameters for its undistorted cubic reference structure are $a=0.31$ nm, $t=1.80$ eV and $\eta=0.20$ eV. The flat sheets lie at $\pi/2a=5.07$ nm$^{-1}$.

At the edge with $k_z=0$, $D=2t=3.60$ eV, and (4) gives $0.400+0.080/3.60=0.422$ eV; diagonalization gives 0.421 eV. The leading branch separation is

$$\frac{\sqrt2\times0.20}{1.80\times0.31}=0.507\ \mathrm{nm^{-1}},$$

against 0.535 nm$^{-1}$ from diagonalization, about 6% above the leading value. The inverse of the latter is 1.9 nm. This length sets the scale: for the two branches to be distinct, the electron mean free path must be at least comparable with it.

For the mismatch on a face take $k_y=k_z=\pi/4a$, where $\varepsilon_y=\varepsilon_z=\sqrt2\,t=2.55$ eV. At $\mu=0$:

- Under $\mathbf Q$, the face law gives $-4(0.20)^3/(2.55)^2$ eV $=-4.9$ meV, as does diagonalization. The edge value is 22 meV and the conical-point value is $-200$ meV.
- Under $(\pi/a,0,0)$, the first term of (8) is $-62.9$ meV. The second adds $-4.9$ meV, for a total of $-67.8$ meV; diagonalization gives $-67.3$ meV. At the edge the size is 279 meV, against $\sqrt2\,\eta=283$ meV.

The half-filling chemical potential at 300 K is only about 0.4 meV; two grids differ by 0.07 meV. Take this $\mu$ and the Fermi-surface points that lie above a uniform grid in $k_y,k_z$. Most belong to the $x$ sheet, with a small share from the other two near the edges. Their median mismatch is 6.7 meV for $\mathbf Q$ and 56 meV for $(\pi/a,0,0)$. It exceeds $k_BT=25.9$ meV on 11% and 72% of the points, respectively. In this chain model, thermal smearing at room temperature thus covers the loss of $\mathbf Q$ nesting on most of the sheet. With all the neglected terms listed below, a coarse sampling gives a median mismatch of a few tens of meV, above $k_BT$ on roughly half of the points.

Real antimony departs strongly from this model. With a rough $t_\pi=-0.40$ eV, π hopping varies the sheet energy by 3.2 eV, so the sheets are far from flat before spin–orbit coupling acts. Mixing with the s level, taken 9 eV below with hopping 1.2 eV, splits the edge by 1.14 eV on its own, and a second-neighbour σ hopping of 0.10 eV splits it by 0.40 eV. With all three present the splitting is 0.846 eV without spin–orbit coupling and 0.932 eV with it. The quadrature rule predicts $\sqrt{0.846^2+0.400^2}=0.936$ eV. The close agreement is partly a cancellation: s–p mixing is not weak here and leaves the upper state only 88% p, which lowers the value to 0.925 eV, while the coupling to $p_z$ raises it again. With these terms the point also lies below the Fermi level: its two levels are at $-0.65$ and $0.28$ eV, and half filling is near 0.6 eV. At this point spin–orbit coupling is a secondary cause of the splitting. It is not so everywhere: where $|k_x|=|k_y|=|k_z|$, threefold symmetry keeps two p levels degenerate in spite of the other three terms, and only spin–orbit coupling splits them.

Nesting by $\mathbf Q$ is also disturbed by the neglected terms. If $\mathbf Q$ reversed all energies about $\mu$, as it does without spin–orbit coupling in the chain model, $E(\mathbf k)+E(\mathbf k+\mathbf Q)$ would equal $2\mu$ over the whole face. A variation of this sum shows that the reversal is imperfect. Between $k_z=\pi/4a$ and $3\pi/4a$, with $k_x=\pi/2a$ and $k_y=\pi/4a$ held fixed, it varies by 9.6 meV from spin–orbit coupling alone and by 54 meV from s–p mixing alone. Second neighbours alone give zero at these two points, but by accident. Over the part of the face with $|\cos k_ya|,|\cos k_za|\ge1/2$ the sum ranges over about 19 meV from spin–orbit coupling, 7 meV from second neighbours and 0.2 eV from s–p mixing.

Finally, crystalline antimony is not simple cubic: each atom has three shorter and three longer bonds. Alternating hoppings of 2.25 and 1.35 eV, again rough, open a gap of $2(2.25-1.35)=1.8$ eV in one chain. With all three chains alternating, spin–orbit coupling reduces this gap by $3\eta$ to 1.2 eV, at the points where all three chain levels coincide. The band-energy gain of the distortion changes little, from 0.497 to 0.490 eV per atom. This suggests that spin–orbit coupling alone would not suppress such a distortion, though only a total-energy calculation could decide it. In GeTe, which also averages three p electrons per atom, the difference between Ge and Te levels is a further term outside this model. The remaining values are in the numerical output.

## Table of computed values

```
lattice spacing a = 0.31 nm
sigma hopping t = 1.80 eV
spin-orbit strength eta = 0.20 eV
atomic spin-orbit splitting = 0.60 eV
temperature = 300 K, kT = 25.9 meV
flat sheets without coupling at k = 5.067 1/nm
each component of Q = 10.134 1/nm
half-filling mu at 300 K = 0.40 meV
  same on coarser grid = 0.33 meV
EDGE (k_x = k_y = pi/2a, k_z = 0; surface taken at mu = 0)
splitting, diagonalized = 0.4209 eV
splitting, leading 2 eta = 0.4000 eV
branch separation, diagonalized = 0.535 1/nm
branch separation, leading = 0.507 1/nm
vertex radius, diagonalized = 0.268 1/nm
vertex radius, leading = 0.253 1/nm
length 1/(branch separation) = 1.87 nm
conical point component at mu = 0: 5.246 1/nm
MISMATCH at mu = 0 (face point k_y = k_z = pi/4a)
Q, face: -4.92 meV, law -4.94 meV
Q, edge: 22.09 meV, law 22.22 meV
Q, conical point: -200.0 meV
(pi/a,0,0), face: -67.26 meV, law -62.85 meV
(pi/a,0,0), edge size: 279.4 meV, law 282.8 meV
WHOLE x SHEET at half-filling mu, uniform in k_y, k_z
Q: median mismatch = 6.70 meV
Q: share above kT = 10.7 percent
(pi/a,0,0): median mismatch = 56.43 meV
(pi/a,0,0): share above kT = 71.7 percent
NEGLECTED EFFECTS (rough parameters)
pi hopping = -0.40 eV, second-neighbour sigma = 0.10 eV
s-p hopping = 1.20 eV, s level = -9.0 eV from p level
sheet energy variation from pi hopping = 3.20 eV
edge splitting, second neighbours alone = 0.400 eV
edge splitting, s-p mixing alone = 1.136 eV
edge splitting, all three without spin-orbit = 0.846 eV
edge splitting, all three with spin-orbit = 0.932 eV
variation over the face of E(k)+E(k+Q):
  spin-orbit alone = 9.64 meV
  second neighbours alone = 0.00 meV
  s-p mixing alone = 53.65 meV
alternating bonds: hoppings 2.25 and 1.35 eV
Peierls gap of one chain = 1.80 eV
```
